# Comment: a low-field cyclotron mass in GaAs is already polaron-dressed: test program

```python
"""
Result under test: the low-field cyclotron mass of a weak-coupling Frohlich
electron is m_p = m_b*(1 + alpha/6), so a measured m_p is already dressed.
m_b: rigid-lattice band mass; alpha: Frohlich coupling; S: dressing coefficient.
lam = undressed cyclotron frequency / LO-phonon frequency.
Dimensionless tests use hbar = m_b = omega_LO = 1. The material example uses
SI internally and prints meV, T, nm and free-electron masses.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gammaln, eval_laguerre

MU, WMU = np.polynomial.legendre.leggauss(80)


def dressing_coefficient(lam):
    """Reduction of the 0->1 energy, divided by alpha*lam."""
    def integrand(u):
        t = u*u
        if t == 0.0:
            return 0.0
        a = -np.expm1(-lam*t)/lam
        b = 4*np.sinh(lam*t/2)**2/lam
        g = a + (t-a)*MU**2
        angular = np.sum(WMU*(1-MU**2)*g**-1.5)
        return 2*u*np.exp(-t)*b*angular
    value = quad(integrand, 0, 10, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    return value/(4*np.sqrt(np.pi)*lam)


def explicit_landau_coefficient(lam):
    """Same coefficient from a direct sum over intermediate Landau levels."""
    x, w = np.polynomial.legendre.leggauss(400)
    p_max = 30.0
    p, w = p_max*(x+1)/2, p_max*w/2
    levels = np.arange(int(p_max**2/(2*lam))+450)
    Q = p[:, None]**2/(2*lam)
    poisson = np.exp(-Q + levels*np.log(Q) - gammaln(levels+1))
    shifts = []
    for n in (0, 1):
        weight = poisson if n == 0 else poisson*(levels-Q)**2/Q
        s = np.sqrt(2*(1+(levels-n)*lam))
        summed = np.sum(weight/(s*(p[:, None]+s)), axis=1)
        shifts.append(-np.sqrt(2)*np.sum(w*summed))
    return -(shifts[1]-shifts[0])/lam


def zero_field_shift(P):
    """Magnitude of the second-order energy shift divided by alpha."""
    def integrand(q):
        return np.sum(WMU/(1+q*q/2-P*q*MU))
    value = quad(integrand, 0, np.inf, epsabs=1e-11, epsrel=1e-11)[0]
    return value/(np.sqrt(2)*np.pi)


# A charge with an attached follower: exact mechanical eigenmodes.
follower = 0.2


def spring_modes(bare_cyclotron):
    matrix = np.array([[0, 0, 1, 0], [0, 0, 0, 1],
                       [-follower, follower, -1j*bare_cyclotron, 0],
                       [1, -1, 0, 0]], dtype=complex)
    freq = 1j*np.linalg.eigvals(matrix)
    assert np.max(np.abs(freq.imag)) < 1e-7
    return freq.real[np.abs(freq) > 1e-6]


low_modes = spring_modes(0.01)
low_ratio = 0.01/low_modes[np.argmin(np.abs(low_modes))]
high_modes = spring_modes(100.0)
high_ratio = 100.0/high_modes[np.argmax(np.abs(high_modes))]
assert abs(low_ratio-(1+follower)) < 1e-4
assert abs(high_ratio-1) < 1e-4
for freq in spring_modes(0.7):
    assert abs(freq*(1+follower/(1-freq**2))-0.7) < 1e-8

# Zero-field dispersion and curvature by momentum quadrature.
P_test = 0.8
arcsine = np.sqrt(2)/P_test*np.arcsin(P_test/np.sqrt(2))
assert abs(zero_field_shift(P_test)-arcsine) < 1e-8
h = 0.05
curvature = 2*(zero_field_shift(h)-zero_field_shift(0))/h**2
# The finite-difference error is of order h squared.
assert abs(curvature-1/6) < 5e-4

# Ladder-operator identity against a matrix exponential.
size, Q_test, x_test = 120, 0.7, 0.4
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
wave = expm(1j*np.sqrt(Q_test)*(lower+lower.T))
for n in (0, 1):
    direct = np.sum(np.abs(wave[:, n])**2
                    * np.exp(-(np.arange(size)-n)*x_test))
    closed = (np.exp(-Q_test*(1-np.exp(-x_test)))
              * eval_laguerre(n, -4*Q_test*np.sinh(x_test/2)**2))
    assert abs(direct-closed) < 1e-9

# Landau-level dressing: closed integral, explicit sum and low-field limit.
lam_test = 0.5
S_integral = dressing_coefficient(lam_test)
S_explicit = explicit_landau_coefficient(lam_test)
# The omitted large-momentum tail is about one part in ten thousand.
assert abs(S_integral/S_explicit-1) < 5e-4
S_low = dressing_coefficient(0.001)
assert abs(S_low-1/6) < 3e-4
lam_small = 0.005
field_slope = (6*dressing_coefficient(lam_small)-1)/lam_small
# The next term in the field expansion contributes about lam_small.
assert abs(field_slope-0.9) < 0.02

# Rough GaAs-like inputs.
m_measured, eps_inf, eps_static = 0.067, 10.9, 12.9
phonon_meV, gap_meV = 36.0, 1500.0
meV = sc.e*1e-3


def coupling(mass, eps_high=eps_inf, eps_low=eps_static):
    return (sc.e**2/(4*np.pi*sc.epsilon_0*sc.hbar)
            * (1/eps_high-1/eps_low)
            * np.sqrt(mass*sc.m_e/(2*phonon_meV*meV)))


m_bare = brentq(lambda m: m*(1+coupling(m)/6)-m_measured, 0.05, m_measured)
alpha = coupling(m_bare)
m_double = m_measured*(1+coupling(m_measured)/6)


def cyclotron_meV(mass, field):
    return sc.hbar*sc.e*field/(mass*sc.m_e)/meV


def kane_transition(bare_energy):
    def level(n):
        return gap_meV/2*(np.sqrt(1+4*(n+0.5)*bare_energy/gap_meV)-1)
    return level(1)-level(0)


fields = np.array([0.5, 1.0, 1.5, 2.0])
energies = []
for field in fields:
    bare_energy = cyclotron_meV(m_bare, field)
    S_here = dressing_coefficient(bare_energy/phonon_meV)
    energies.append(kane_transition(bare_energy)-alpha*S_here*bare_energy)
energies = np.array(energies)
apparent = cyclotron_meV(1.0, fields)/energies
intercept = np.polyfit(fields, apparent, 2)[-1]
# First-order energy and first-order mass differ by (alpha/6)^2.
assert abs(intercept/m_measured-1) < 3e-4
assert intercept/m_bare-1 > 0.9*alpha/6

bare_1T = cyclotron_meV(m_bare, 1.0)
kane_shift = bare_1T/kane_transition(bare_1T)-1
assert abs(kane_shift/(2*bare_1T/gap_meV)-1) < 0.02
lam_1T = bare_1T/phonon_meV
finite_field = alpha*(dressing_coefficient(lam_1T)-1/6)

# Sizes of effects outside the ideal low-field calculation.
density_cm3, mobility_cm2, cold_K, warm_K = 1e14, 2e5, 4.2, 300.0
density = density_cm3*1e6
mass_kg = m_measured*sc.m_e
plasma_meV = sc.hbar*np.sqrt(density*sc.e**2
                             / (sc.epsilon_0*eps_inf*mass_kg))/meV
fermi_meV = sc.hbar**2*(3*np.pi**2*density)**(2/3)/(2*mass_kg)/meV
cold_meV, warm_meV = sc.k*cold_K/meV, sc.k*warm_K/meV
occupation = 1/np.expm1(phonon_meV/warm_meV)
warm_shift = 2*(1.5*warm_meV)/gap_meV
polaron_nm = sc.hbar/np.sqrt(2*m_bare*sc.m_e*phonon_meV*meV)*1e9
magnetic_nm = np.sqrt(sc.hbar/sc.e)*1e9
alpha_shifted = coupling(m_bare, eps_inf+0.1, eps_static)

print(f"Spring model: follower/bare mass = {follower:.3f}")
print(f"Spring model: low-field mass/bare mass = {low_ratio:.5f}")
print(f"Spring model: high-field mass/bare mass = {high_ratio:.5f}")
print(f"Dispersion test momentum (polaron units) = {P_test:.2f}")
print(f"Dispersion shift/alpha, quadrature = {zero_field_shift(P_test):.7f}")
print(f"Dispersion shift/alpha, arcsine = {arcsine:.7f}")
print(f"Zero-field dressing coefficient = {curvature:.6f}")
print(f"Landau test frequency ratio = {lam_test:.2f}")
print(f"Landau coefficient, integral = {S_integral:.6f}")
print(f"Landau coefficient, explicit sum = {S_explicit:.6f}")
print(f"Landau coefficient at ratio 0.001 = {S_low:.6f}")
print(f"Relative field slope at ratio 0.005 = {field_slope:.4f}")
print(f"Input low-field mass = {m_measured:.4f} m_e")
print(f"Input high-frequency dielectric constant = {eps_inf:.1f}")
print(f"Input static dielectric constant = {eps_static:.1f}")
print(f"Input LO-phonon energy = {phonon_meV:.1f} meV")
print(f"Input band gap = {gap_meV/1000:.2f} eV")
print(f"Frohlich coupling alpha = {alpha:.5f}")
print(f"Dressing alpha/6 = {100*alpha/6:.3f} percent")
print(f"Recovered bare mass = {m_bare:.6f} m_e")
print(f"Double-counted mass = {m_double:.6f} m_e")
print(f"Double-counting error = {100*(m_double/m_measured-1):.3f} percent")
for field, energy, mass in zip(fields, energies, apparent):
    print(f"B = {field:.1f} T: energy = {energy:.5f} meV, "
          f"apparent mass = {mass:.6f} m_e")
print(f"Extrapolated zero-field mass = {intercept:.6f} m_e")
print(f"1 T energy, bare mass = {bare_1T:.5f} meV")
print(f"1 T energy, measured mass = {cyclotron_meV(m_measured, 1):.5f} meV")
print(f"1 T energy, double-counted = {cyclotron_meV(m_double, 1):.5f} meV")
print(f"1 T cyclotron/LO frequency ratio = {lam_1T:.5f}")
print(f"1 T nonparabolic mass shift = {100*kane_shift:.4f} percent")
print(f"1 T extra polaron mass shift = {100*finite_field:.4f} percent")
print(f"Alpha-squared order estimate = {100*(alpha/6)**2:.4f} percent")
print(f"Polaron length = {polaron_nm:.3f} nm")
print(f"Magnetic length at 1 T = {magnetic_nm:.3f} nm")
print(f"Input electron density = {density_cm3:.1e} cm^-3")
print(f"Input mobility = {mobility_cm2:.1e} cm2/Vs")
print(f"Mobility times field at 1 T = {mobility_cm2*1e-4:.2f}")
print(f"Plasma energy = {plasma_meV:.4f} meV")
print(f"Squared plasma/LO ratio = {(plasma_meV/phonon_meV)**2:.3e}")
print(f"Zero-field Fermi energy = {fermi_meV:.4f} meV")
print(f"Thermal energy at {cold_K:.1f} K = {cold_meV:.4f} meV")
print(f"Thermal energy at {warm_K:.0f} K = {warm_meV:.3f} meV")
print(f"LO-phonon occupation at {warm_K:.0f} K = {occupation:.4f}")
print(f"Thermal nonparabolic shift at 300 K = {100*warm_shift:.2f} percent")
print(f"Alpha if eps_inf rises by 0.1 = {alpha_shifted:.5f}")
print(f"Resulting change in alpha = {100*(alpha_shifted/alpha-1):.2f} percent")
print("success")
```

Running it gives:

```
Spring model: follower/bare mass = 0.200
Spring model: low-field mass/bare mass = 1.20001
Spring model: high-field mass/bare mass = 0.99998
Dispersion test momentum (polaron units) = 0.80
Dispersion shift/alpha, quadrature = 1.0628950
Dispersion shift/alpha, arcsine = 1.0628950
Zero-field dressing coefficient = 0.166760
Landau test frequency ratio = 0.50
Landau coefficient, integral = 0.300410
Landau coefficient, explicit sum = 0.300388
Landau coefficient at ratio 0.001 = 0.166817
Relative field slope at ratio 0.005 = 0.9039
Input low-field mass = 0.0670 m_e
Input high-frequency dielectric constant = 10.9
Input static dielectric constant = 12.9
Input LO-phonon energy = 36.0 meV
Input band gap = 1.50 eV
Frohlich coupling alpha = 0.07115
Dressing alpha/6 = 1.186 percent
Recovered bare mass = 0.066215 m_e
Double-counted mass = 0.067799 m_e
Double-counting error = 1.193 percent
B = 0.5 T: energy = 0.86257 meV, apparent mass = 0.067106 m_e
B = 1.0 T: energy = 1.72263 meV, apparent mass = 0.067204 m_e
B = 1.5 T: energy = 2.58015 meV, apparent mass = 0.067303 m_e
B = 2.0 T: energy = 3.43513 meV, apparent mass = 0.067402 m_e
Extrapolated zero-field mass = 0.067010 m_e
1 T energy, bare mass = 1.74837 meV
1 T energy, measured mass = 1.72788 meV
1 T energy, double-counted = 1.70751 meV
1 T cyclotron/LO frequency ratio = 0.04857
1 T nonparabolic mass shift = 0.2328 percent
1 T extra polaron mass shift = 0.0541 percent
Alpha-squared order estimate = 0.0141 percent
Polaron length = 3.998 nm
Magnetic length at 1 T = 25.656 nm
Input electron density = 1.0e+14 cm^-3
Input mobility = 2.0e+05 cm2/Vs
Mobility times field at 1 T = 20.00
Plasma energy = 0.4345 meV
Squared plasma/LO ratio = 1.457e-04
Zero-field Fermi energy = 0.1173 meV
Thermal energy at 4.2 K = 0.3619 meV
Thermal energy at 300 K = 25.852 meV
LO-phonon occupation at 300 K = 0.3306
Thermal nonparabolic shift at 300 K = 5.17 percent
Alpha if eps_inf rises by 0.1 = 0.06698
Resulting change in alpha = -5.86 percent
success
```
